# Thermopower and Lorenz number of a parabolic band at arbitrary degeneracy

## Problem

Carriers of charge $q$ occupy one isotropic parabolic band. Their relaxation time follows a power law in energy with exponent $r$.

(a) Derive the transport coefficients from the Boltzmann equation.

(b) Express the thermopower $S$ and the Lorenz number $L$ through Fermi integrals.

(c) Find both quantities in the non-degenerate and the degenerate limit.

(d) Evaluate them for a model n-type Si-Ge alloy at 1000 K. The electron density is 3 × 10²⁰ cm⁻³ and the electrical conductivity is 800 S/cm, both data of the exercise. The density-of-states mass is an assumed 1.4 free-electron masses. Scattering is assumed elastic and isotropic, with a squared matrix element independent of energy. Find the electronic thermal conductivity as well.

## Premises and conventions

1. The kinetic energy, counted from the band edge into the band, is $E=\hbar^2k^2/2m$, with uniform $m$ and two spin states. For electrons $q=-e$. For holes $q=+e$, and $E$, the occupation and the chemical potential all refer to holes.
2. The band edge lies at the energy $E_b(\mathbf r)$, which includes the electrostatic energy. The chemical potential $\mu$ is counted from the band edge, so the electrochemical potential is $\bar\mu=E_b+\mu$.
3. The state is steady, there is no magnetic field, and the response is linear in the gradients.
4. Collisions are described by $-(f-f_0)/\tau(E)$ with $\tau=\tau_0(E/k_BT)^r$. Here $f_0=[e^{(E-\mu)/k_BT}+1]^{-1}$ has the local $T$ and $\mu$.
5. The combination $s=r+\tfrac32$ is positive.
6. No second band contributes, and the phonons stay in local equilibrium, so there is no phonon drag.

The effective field is $\boldsymbol{\mathcal E}=-\nabla\bar\mu/q$. The thermopower is defined by $\boldsymbol{\mathcal E}=S\,\nabla T$ at zero electric current. The electronic thermal conductivity $\kappa_e$ is defined by $\mathbf J_Q=-\kappa_e\nabla T$, also at zero electric current, and $L=\kappa_e/(\sigma T)$.

The Fermi integrals carry no Gamma-function prefactor:

$$F_j(\eta)=\int_0^\infty\frac{x^j\,dx}{e^{x-\eta}+1},\qquad j>-1,\qquad \eta=\frac{\mu}{k_BT}.$$

## Part (a): transport coefficients

### Step 1. Solve the linearised Boltzmann equation

The force on a carrier is $-\nabla E_b$, so the steady equation reads

$$\mathbf v\cdot\nabla_{\mathbf r}f-\frac1\hbar\nabla E_b\cdot\nabla_{\mathbf k}f=-\frac{f-f_0}{\tau}.$$

The left side already contains one gradient in each term. To first order, $f$ may therefore be replaced there by $f_0$. At fixed $\mathbf k$,

$$\nabla_{\mathbf r}f_0=\left(-\frac{\partial f_0}{\partial E}\right)\left[\nabla\mu+\frac{E-\mu}{T}\nabla T\right],\qquad
\frac1\hbar\nabla_{\mathbf k}f_0=\frac{\partial f_0}{\partial E}\,\mathbf v .$$

The terms $\nabla\mu$ and $\nabla E_b$ add up to $\nabla\bar\mu=-q\boldsymbol{\mathcal E}$. Hence

$$f-f_0=\tau\left(-\frac{\partial f_0}{\partial E}\right)\mathbf v\cdot\left[q\boldsymbol{\mathcal E}-\frac{E-\mu}{T}\nabla T\right].$$

### Step 2. Form the currents

A carrier transports the charge $q$. At fixed volume the heat is $dQ=dU-\bar\mu\,dN$, so a carrier of total energy $E_b+E$ transports the heat $E_b+E-\bar\mu=E-\mu$. Therefore

$$\mathbf J=2q\int\frac{d^3k}{(2\pi)^3}\,\mathbf v\,(f-f_0),\qquad
\mathbf J_Q=2\int\frac{d^3k}{(2\pi)^3}\,(E-\mu)\,\mathbf v\,(f-f_0).$$

The function $f_0$ may be subtracted because it is even in $\mathbf k$, while $\mathbf v$ is odd.

On a sphere of constant energy the directional average of $v_iv_j$ is $v^2\delta_{ij}/3$. The remaining integral over energy contains the density of states per volume,

$$g(E)=\frac1{2\pi^2}\left(\frac{2m}{\hbar^2}\right)^{3/2}E^{1/2}.$$

With the definition

$$K_n=\int_0^\infty\frac{v^2\tau g}{3}\,(E-\mu)^n\left(-\frac{\partial f_0}{\partial E}\right)dE$$

the currents become

$$\mathbf J=q^2K_0\,\boldsymbol{\mathcal E}-\frac{q}{T}K_1\nabla T,\qquad
\mathbf J_Q=qK_1\,\boldsymbol{\mathcal E}-\frac1TK_2\nabla T.$$

### Step 3. Read off the coefficients

At $\nabla T=0$ the conductivity is $\sigma=q^2K_0$. Setting $\mathbf J=0$ gives

$$\boldsymbol{\mathcal E}=\frac{K_1}{qTK_0}\nabla T\quad\Longrightarrow\quad S=\frac{K_1}{qTK_0}.$$

This field also drives heat. Inserting it into $\mathbf J_Q$ gives

$$\kappa_e=\frac1T\left(K_2-\frac{K_1^2}{K_0}\right).$$

Since $q^2=e^2$, division by $\sigma T$ yields

$$L=\frac1{e^2T^2}\left[\frac{K_2}{K_0}-\left(\frac{K_1}{K_0}\right)^2\right].$$

The subtracted square comes from the condition of zero electric current.

## Part (b): reduction to Fermi integrals

### Step 4. Introduce the scaled energy

Let $x=E/k_BT$. The factors $v^2=2E/m$, $g\propto E^{1/2}$ and $\tau\propto E^r$ combine to

$$\frac{v^2\tau g}{3}=A\,x^s,\qquad
A=\frac{2\sqrt{2m}\,(k_BT)^{3/2}\tau_0}{3\pi^2\hbar^3}.$$

The thermal weight becomes

$$w(x)=-\frac{\partial f_0}{\partial x}=\frac1{4\cosh^2[(x-\eta)/2]},$$

and the coefficients are

$$K_n=A(k_BT)^n\int_0^\infty x^s(x-\eta)^n\,w(x)\,dx.$$

The prefactor $A$, and with it $\tau_0$, cancels in every ratio of the $K_n$. At given $\eta$, the thermopower and the Lorenz number therefore depend on scattering through $r$ alone.

### Step 5. Integrate by parts

Define $M_p=\int_0^\infty x^pw\,dx$ for $p>0$. Then

$$M_p=\Big[-x^pf_0\Big]_0^\infty+p\int_0^\infty x^{p-1}f_0\,dx=p\,F_{p-1}(\eta).$$

The boundary term vanishes at the lower end because $p>0$. It vanishes at the upper end because $f_0$ decays exponentially. The three moments needed are

$$M_s=sF_{s-1},\qquad M_{s+1}=(s+1)F_s,\qquad M_{s+2}=(s+2)F_{s+1}.$$

### Step 6. Assemble the results

Write $\langle x\rangle=M_{s+1}/M_s$ and $\langle x^2\rangle=M_{s+2}/M_s$. These are averages with the positive weight $x^sw$. Expanding the powers of $x-\eta$ gives

$$\frac{K_1}{K_0}=k_BT\big(\langle x\rangle-\eta\big),\qquad
\frac{K_2}{K_0}=(k_BT)^2\big(\langle x^2\rangle-2\eta\langle x\rangle+\eta^2\big).$$

In the Lorenz number the terms with $\eta$ cancel:

$$\langle x^2\rangle-2\eta\langle x\rangle+\eta^2-(\langle x\rangle-\eta)^2=\langle x^2\rangle-\langle x\rangle^2 .$$

The results are

$$\boxed{S=\frac{k_B}{q}\left[\frac{(s+1)F_s(\eta)}{sF_{s-1}(\eta)}-\eta\right]}$$

$$\boxed{L=\left(\frac{k_B}{e}\right)^2\left[\frac{(s+2)F_{s+1}(\eta)}{sF_{s-1}(\eta)}-\left(\frac{(s+1)F_s(\eta)}{sF_{s-1}(\eta)}\right)^2\right]}$$

with $s=r+\tfrac32$.

The thermopower measures the mean energy of the conducting carriers relative to the chemical potential. The Lorenz number measures the variance of their energy. This variance is positive because the weight is spread over a range of energies, so $L>0$ at every $\eta$.

### Step 7. Determine the sign of the thermopower

Put $u=x-\eta$. The sign of $qS$ is that of

$$D_1=\int_{-\eta}^\infty(\eta+u)^s\,u\,w\,du,\qquad w=\frac1{4\cosh^2(u/2)}.$$

- For $\eta\le0$ the integrand is nowhere negative, so $D_1>0$.
- For $\eta>0$, pair $u$ with $-u$ when $0<u<\eta$. Because $w$ is even and $s>0$, each pair contributes $u\,w\,[(\eta+u)^s-(\eta-u)^s]>0$. The unpaired range $u>\eta$ is positive too.

Hence $S$ has the sign of $q$: negative for electrons and positive for holes.

## Part (c): the two limits

### Step 8. Non-degenerate limit, $\eta\to-\infty$

With $y=e^{\eta-x}$ the occupation is $f_0=y/(1+y)$. For $x\ge0$ one has $0<y\le e^\eta$, and $1-y\le1/(1+y)\le1$. Integration over $x$ gives, for $\eta<0$,

$$(1-e^\eta)\,\Gamma(j+1)\,e^\eta\le F_j(\eta)\le\Gamma(j+1)\,e^\eta .$$

Thus $F_j/e^\eta\to\Gamma(j+1)$ and $M_p/e^\eta\to\Gamma(p+1)$. The averages tend to

$$\langle x\rangle\to\frac{\Gamma(s+2)}{\Gamma(s+1)}=s+1,\qquad
\langle x^2\rangle\to\frac{\Gamma(s+3)}{\Gamma(s+1)}=(s+2)(s+1).$$

The variance tends to $(s+2)(s+1)-(s+1)^2=s+1$. Therefore

$$S\simeq\frac{k_B}{q}\left(r+\frac52-\eta\right),\qquad
L\to\left(r+\frac52\right)\left(\frac{k_B}{e}\right)^2 .$$

### Step 9. Degenerate limit, $\eta\to+\infty$

Define the centred integrals

$$D_n=\int_{-\eta}^\infty(\eta+u)^s\,u^n\,w\,du,$$

so that $K_n/K_0=(k_BT)^nD_n/D_0$. For $|u|\le\eta/2$, Taylor's theorem gives

$$(\eta+u)^s=\eta^s\left[1+\frac{su}{\eta}+O\!\left(\frac{u^2}{\eta^2}\right)\right].$$

The remaining ranges do not affect the powers of $1/\eta$ kept here. Indeed $w\le e^{-|u|}$. The factor $(1+u/\eta)^s$ is at most 1 for negative $u$ and at most $(1+u)^s$ for positive $u$ when $\eta\ge1$. The contributions from $|u|>\eta/2$ thus vanish faster than any power of $1/\eta$. For the same reason the integrals of the Taylor terms may be extended to all $u$.

The zeroth moment of $w$ is 1, and odd moments vanish. For the second moment, integrate by parts and expand in a geometric series:

$$\int_{-\infty}^{\infty}u^2w\,du=4\int_0^\infty\frac{u\,du}{e^u+1}
=4\sum_{l=1}^\infty\frac{(-1)^{l+1}}{l^2}=\frac{\pi^2}{3}.$$

It follows that

$$\frac{D_0}{\eta^s}=1+O(\eta^{-2}),\qquad
\frac{D_1}{\eta^s}=\frac{s\pi^2}{3\eta}+O(\eta^{-2}),\qquad
\frac{D_2}{\eta^s}=\frac{\pi^2}{3}+O(\eta^{-2}).$$

The leading thermopower and the limit of the Lorenz number are

$$S\simeq\frac{k_B}{q}\,\frac{\pi^2}{3}\,\frac{r+3/2}{\eta},\qquad
L\to\frac{\pi^2}{3}\left(\frac{k_B}{e}\right)^2 .$$

The correction $(D_1/D_0)^2$ in $L$ vanishes as $\eta^{-2}$. The scattering exponent therefore drops out of the limiting Lorenz number but remains in the leading thermopower.

## Part (d): model n-type Si-Ge alloy

### Step 10. Find the scattering exponent

For elastic scattering the Pauli factors cancel, and the collision term is a sum of $W(\mathbf k,\mathbf k')[f(\mathbf k')-f(\mathbf k)]$ over states of equal energy. Isotropic $W$ makes the in-scattering of $f-f_0$ vanish, because $f-f_0$ is odd in $\mathbf k'$. The part with $f_0$ cancels at equal energy. What remains is $-(f-f_0)/\tau$.

Let the squared matrix element be $C/V$, with crystal volume $V$ and constant $C$. Fermi's golden rule with conserved spin then gives

$$\frac1\tau=\frac{2\pi}{\hbar}\,C\,\frac{g(E)}2\propto E^{1/2}.$$

Hence $r=-\tfrac12$ and $s=1$, and the general results reduce to

$$S=-\frac{k_B}{e}\left[\frac{2F_1}{F_0}-\eta\right],\qquad
L=\left(\frac{k_B}{e}\right)^2\left[\frac{3F_2}{F_0}-\left(\frac{2F_1}{F_0}\right)^2\right],\qquad F_0=\ln(1+e^\eta).$$

### Step 11. Find the reduced chemical potential

The electron density is the integral of $g f_0$:

$$n=\frac1{2\pi^2}\left(\frac{2mk_BT}{\hbar^2}\right)^{3/2}F_{1/2}(\eta).$$

The data require $F_{1/2}(\eta)=$ 1.051, whose numerical solution is $\eta=$ 0.5830. The chemical potential thus lies inside the band, 50.2 meV above its edge.

### Step 12. Evaluate the coefficients

| Quantity | Value |
|---|---|
| $F_0(\eta)$ | 1.0266 |
| $F_1(\eta)$ | 1.3198 |
| $F_2(\eta)$ | 3.0332 |
| $\langle x\rangle=2F_1/F_0$ | 2.5712 |
| $\langle x^2\rangle=3F_2/F_0$ | 8.8641 |

With $k_B/e=$ 8.6173 × 10⁻⁵ V/K, the thermopower is

$S=$ −1.71 × 10⁻⁴ V/K.

The variance is $\langle x^2\rangle-\langle x\rangle^2=$ 2.25. It lies between the non-degenerate limit 2 and the degenerate limit $\pi^2/3$. The Lorenz number is

$L=$ 1.67 × 10⁻⁸ V²/K².

The given conductivity corresponds to $\tau_0=$ 2.03 × 10⁻¹⁴ s, and the electronic thermal conductivity is

$\kappa_e=L\sigma T=$ 1.34 W/(m K).

Inserting the degenerate limit $\pi^2/3$ instead would give 1.95 W/(m K), which is 46 percent too high for this model.